# Hartree-Fock local moments in the symmetric Anderson impurity model

An impurity atom in a metal has one orbital $d$, which holds at most one electron of each spin. Two electrons in it repel with energy $U>0$. The orbital is coupled to a band of non-interacting electrons:

$$
H=\sum_{k\sigma}\varepsilon_k c^\dagger_{k\sigma}c_{k\sigma}+E_d\sum_\sigma \hat n_\sigma+U\hat n_\uparrow\hat n_\downarrow+\sum_{k\sigma}\left(V_k c^\dagger_{k\sigma}d_\sigma+V_k^* d^\dagger_\sigma c_{k\sigma}\right).
$$

Here $\hat n_\sigma=d^\dagger_\sigma d_\sigma$, its average is $n_\sigma=\langle\hat n_\sigma\rangle$, and $-\sigma$ is the spin opposite to $\sigma$. The temperature is zero and the band is filled up to the Fermi energy $E_F$. All parameters, including $V_k$, are energies. The question is when the mean-field theory of this model gives the impurity a magnetic moment, that is, $n_\uparrow\neq n_\downarrow$.

## (a) Reduce the problem to one electron

**Replace the repulsion by a mean field and find the level seen by each spin.**

*Solution.* Write each occupation as its average plus a fluctuation, $\hat n_\sigma=n_\sigma+\delta\hat n_\sigma$. Then

$$
\hat n_\uparrow\hat n_\downarrow=n_\uparrow n_\downarrow+n_\uparrow\,\delta\hat n_\downarrow+n_\downarrow\,\delta\hat n_\uparrow+\delta\hat n_\uparrow\,\delta\hat n_\downarrow .
$$

The approximation is to drop the last term. Substituting $\delta\hat n_\sigma=\hat n_\sigma-n_\sigma$ in the others gives

$$
U\hat n_\uparrow\hat n_\downarrow\;\to\;U n_\downarrow\hat n_\uparrow+U n_\uparrow\hat n_\downarrow-U n_\uparrow n_\downarrow .
$$

The last term is a number. The first two shift the impurity level, which becomes

$$
E_\sigma=E_d+U n_{-\sigma}.
$$

An electron is repelled by the average density of the opposite spin. Averages such as $\langle d^\dagger_\uparrow d_\downarrow\rangle$ have been set to zero: the spin axis is taken along the moment, and each electron has a definite spin along it. This is the collinear Hartree-Fock approximation.

## (b) Find the density of states of the impurity

**Eliminate the band for a level at $E_\sigma$. Assume that the band is wide and that $\Gamma=\pi\sum_k|V_k|^2\delta(\omega-\varepsilon_k)$ does not depend on $\omega$ within it.**

*Solution.* Let $h_\sigma$ be the one-electron Hamiltonian matrix for spin $\sigma$, and let $G=(z-h_\sigma)^{-1}$. The $d$ column of $(z-h_\sigma)G=1$ reads

$$
(z-E_\sigma)G_{dd}-\sum_k V_k^*G_{kd}=1,\qquad (z-\varepsilon_k)G_{kd}-V_kG_{dd}=0 .
$$

The second equation gives $G_{kd}=V_kG_{dd}/(z-\varepsilon_k)$. Inserting this in the first,

$$
G_{dd}(z)=\frac{1}{z-E_\sigma-\Delta(z)},\qquad \Delta(z)=\sum_k\frac{|V_k|^2}{z-\varepsilon_k}.
$$

Let the band extend from $-D$ to $D$, with energies measured from its centre. By the definition of $\Gamma$, the sum over $k$ becomes an integral with weight $\Gamma/\pi$. Just above the real axis, at $z=\omega+i\eta$ with $\eta\to0^+$,

$$
\Delta=\frac{\Gamma}{\pi}\int_{-D}^{D}\frac{d\varepsilon}{\omega-\varepsilon+i\eta}
=\frac{\Gamma}{\pi}\ln\left|\frac{D+\omega}{D-\omega}\right|-i\Gamma .
$$

The imaginary part follows because $-\eta/[(\omega-\varepsilon)^2+\eta^2]$ tends to $-\pi\delta(\omega-\varepsilon)$. The logarithm vanishes for $|\omega|\ll D$, so in the wide-band limit $\Delta=-i\Gamma$.

If $h_\sigma$ has eigenvalues $e_j$ and eigenvectors with impurity amplitudes $\phi_j$, then $G_{dd}=\sum_j|\phi_j|^2/(z-e_j)$. The same delta-function limit shows that the impurity density of states is $-\operatorname{Im}G_{dd}/\pi$:

$$
\rho_\sigma(\omega)=-\frac1\pi\operatorname{Im}\frac{1}{\omega-E_\sigma+i\Gamma}
=\frac{1}{\pi}\,\frac{\Gamma}{(\omega-E_\sigma)^2+\Gamma^2}.
$$

The level has broadened into a Lorentzian. It falls to half its maximum at $\omega-E_\sigma=\pm\Gamma$, so $\Gamma$ is the half-width.

## (c) Obtain the Hartree-Fock equations

**Fill the states up to $E_F$ and close the equations for $n_\uparrow$ and $n_\downarrow$.**

*Solution.* In the wide-band limit the lower end of the integral may be taken to $-\infty$:

$$
n_\sigma=\int_{-\infty}^{E_F}\rho_\sigma(\omega)\,d\omega
=\frac1\pi\left[\arctan\frac{\omega-E_\sigma}{\Gamma}\right]_{-\infty}^{E_F}
=\frac12-\frac1\pi\arctan\frac{E_\sigma-E_F}{\Gamma}.
$$

With the branch of arccot that runs between $0$ and $\pi$, $\operatorname{arccot}x=\pi/2-\arctan x$. Therefore

$$
n_\sigma=\frac1\pi\operatorname{arccot}\frac{E_d+U n_{-\sigma}-E_F}{\Gamma},\qquad \sigma=\uparrow,\downarrow .
$$

These are Anderson's two coupled equations. A level far below $E_F$ gives $n_\sigma\to1$, a level far above gives $n_\sigma\to0$, and a level at $E_F$ is half filled.

## (d) Solve the symmetric model

**Set $E_d-E_F=-U/2$, so that adding a second electron to the isolated orbital costs as much, relative to $E_F$, as removing the first. Find all solutions and the condition for a moment.**

*Solution.* Put $n_\uparrow=\tfrac12+x$ and $n_\downarrow=\tfrac12+y$. The up level is then

$$
E_\uparrow-E_F=-\frac U2+U\left(\frac12+y\right)=Uy,
$$

and likewise $E_\downarrow-E_F=Ux$. With $f(x)=\frac1\pi\arctan(Ux/\Gamma)$ the two equations become

$$
x=-f(y),\qquad y=-f(x).
$$

Since $f$ is odd, inserting the second in the first gives $x=f(f(x))$. Now $f$ is strictly increasing. If $f(x)>x$, then $f(f(x))>f(x)>x$, a contradiction; $f(x)<x$ fails in the same way. Hence $f(x)=x$ and $y=-x$. Every solution has $n_\uparrow+n_\downarrow=1$; this did not have to be assumed.

Let $m=n_\uparrow-n_\downarrow=2x$. Then $x=f(x)$ becomes

$$
m=\frac2\pi\arctan\frac{Um}{2\Gamma},\qquad\text{or}\qquad \tan\frac{\pi m}{2}=\frac{Um}{2\Gamma}.
$$

The value $m=0$ is always a solution. To find others, take $m>0$ and study

$$
g(m)=\frac2\pi\arctan\frac{Um}{2\Gamma}-m,\qquad
g'(m)=\frac{U}{\pi\Gamma}\,\frac{1}{1+(Um/2\Gamma)^2}-1 .
$$

The slope $g'$ decreases as $m$ grows, from the value $U/(\pi\Gamma)-1$ at $m=0$.

- If $U\le\pi\Gamma$, then $g'<0$ for all $m>0$. Since $g(0)=0$, there is no positive root.
- If $U>\pi\Gamma$, then $g$ first rises above zero. Because an arctangent is below $\pi/2$, $g(1)<0$, so $g$ must cross zero. Its slope changes sign once, so it crosses once.

The equation is odd in $m$, so each positive root has a partner at $-m$. The local moment of the symmetric model therefore appears at

$$
U_c=\pi\Gamma .
$$

If the symbol $\Gamma$ is used for the full width at half-maximum, the same condition reads $U_c=\pi\Gamma/2$.

The threshold is a feedback condition. A small trial moment $m$ shifts the two levels by $\mp Um/2$. With $\rho_d=1/(\pi\Gamma)$, the density of states per spin at $E_F$ when $m=0$, the occupations change by $\pm\rho_dUm/2$. The resulting moment is $U\rho_d m$. It exceeds the trial moment when $U\rho_d>1$, which is $U>\pi\Gamma$.

Two limits follow from the moment equation. Near threshold put $q=\pi m/2$, so that $\tan q=[U/(\pi\Gamma)]\,q$. With $\tan q\approx q+q^3/3$, division by $q$ gives $1+q^2/3\approx U/(\pi\Gamma)$, and so

$$
m\approx\frac2\pi\sqrt{3\left(\frac{U}{\pi\Gamma}-1\right)} .
$$

The moment grows continuously from zero. For $U\gg\Gamma$, the identity $\arctan a=\pi/2-\arctan(1/a)$ for $a>0$ gives $1-m=\frac2\pi\arctan[2\Gamma/(Um)]\approx4\Gamma/(\pi U)$, and the moment approaches one full spin.

## (e) Compare the energies

**Above threshold there are three solutions. Show that the magnetic ones have lower energy than $m=0$.**

*Solution.* Set $E_F=0$, so that energies are measured at fixed chemical potential. Let $K_0$ be the band and coupling terms of $H$, with the impurity level at zero. For a trial splitting $h$, let $|h\rangle$ be the ground state of

$$
K_h=K_0-h(\hat n_\uparrow-\hat n_\downarrow).
$$

Its impurity levels are $\mp h$, so part (c) gives

$$
m=\frac2\pi\arctan\frac h\Gamma,\qquad n_\uparrow+n_\downarrow=1 .
$$

The state $|h\rangle$ is a Slater determinant of electrons with definite spin, so $\langle\hat n_\uparrow\hat n_\downarrow\rangle=n_\uparrow n_\downarrow=(1-m^2)/4$. With $E_d=-U/2$, the average of the full Hamiltonian is

$$
W=\langle K_0\rangle-\frac U2+\frac U4(1-m^2)=\langle K_0\rangle-\frac U4-\frac{Um^2}{4}.
$$

To find $\langle K_0\rangle$, let $e(h)=\langle h|K_h|h\rangle=\langle K_0\rangle-hm$. Because $|h\rangle$ is the normalized ground state of $K_h$, the Hellmann-Feynman theorem gives $de/dh=-m$. Hence

$$
\frac{d\langle K_0\rangle}{dh}=\frac{d}{dh}(e+hm)=-m+m+h\frac{dm}{dh}=h\frac{dm}{dh},
$$

so $d\langle K_0\rangle/dm=h=\Gamma\tan(\pi m/2)$. Integrating from zero,

$$
W(m)-W(0)=-\frac{2\Gamma}{\pi}\ln\cos\frac{\pi m}{2}-\frac{Um^2}{4}.
$$

The first term is positive: it is the cost in band and coupling energy of polarizing the impurity. The second is the repulsion saved by reducing double occupation. The derivative is

$$
\frac{dW}{dm}=\Gamma\tan\frac{\pi m}{2}-\frac{Um}{2},
$$

which vanishes exactly where the moment equation of part (d) holds. For small $m$, $-\ln\cos q\approx q^2/2$ gives

$$
W(m)-W(0)\approx\frac{\pi\Gamma-U}{4}\,m^2 .
$$

For $U>\pi\Gamma$ the energy therefore falls as $m$ leaves zero. Its derivative tends to $+\infty$ as $m\to1$ and has one zero in between. That zero is a minimum and lies below $W(0)$; by symmetry so does the one at $-m$. For $U\le\pi\Gamma$ there is no stationary point at $m>0$, the energy rises with $|m|$, and $m=0$ is the minimum.

## (f) Put in numbers

**Take $\Gamma=0.5$ eV and $U=3$ eV. Find the threshold, the moment and the energy gain.**

*Solution.* These are round model parameters, and the numbers below hold in the limit $D\gg\Gamma,U$. For a flat band of finite half-width with $E_F$ at its centre, the threshold is lower by a fraction of about $2\Gamma/(\pi D)$ when $D\gg\Gamma$. At $D=5$ eV, for example, it is 1.48 eV and the moment at $U=3$ eV is 0.78. The threshold is

$$
U_c=\pi\times0.5\ \text{eV}=1.571\ \text{eV}=2.517\times10^{-19}\ \text{J}.
$$

Since $U/U_c=1.910$, there is a moment. The numerical root is $m=0.7260$, and it can be checked by hand. The levels lie at

$$
\mp\frac{Um}{2}=\mp\frac{3\times0.7260}{2}\ \text{eV}=\mp1.089\ \text{eV}
$$

from $E_F$, and $\frac2\pi\arctan(1.089/0.5)=0.726$, as required. The occupations are $n_\uparrow=(1+m)/2=0.8630$ and $n_\downarrow=(1-m)/2=0.1370$. With spin $g$-factor 2 the magnetic moment has magnitude $m\mu_B=0.726\,\mu_B$, or $6.73\times10^{-24}$ J/T.

For the energy, $\cos(\pi m/2)=0.417$, so

$$
W(m)-W(0)=\left(-\frac{2\times0.5}{\pi}\ln0.417-\frac{3\times0.7260^2}{4}\right)\text{eV}
=(0.278-0.395)\ \text{eV}=-0.117\ \text{eV},
$$

which is $-1.88\times10^{-20}$ J.

At the same $\Gamma$, the moment depends on $U$ as follows:

| $U$ (eV) | $m$ |
|---|---|
| 1.5 | 0 |
| 1.6 | 0.149 |
| 2.0 | 0.500 |
| 3.0 | 0.726 |
| 10.0 | 0.932 |

The numerical check also diagonalizes an impurity coupled to 401 discrete band levels. The threshold is taken as minus the inverse slope of the occupation with respect to the level, and the slope is estimated by shifting the level by $\pm0.05\Gamma$ about $E_F$. This gives 1.5732 eV, above $\pi\Gamma=1.5708$ eV by about 0.15% of $\pi\Gamma$. Part of this comes from the finite shift alone: applied to the formula of part (c), the same difference quotient is smaller than the true slope by the factor $\arctan(0.05)/0.05\approx1-0.05^2/3$, which raises the threshold by about 0.08%. Two further effects have opposite signs. The thermal smearing used in the check, $k_BT=0.02\Gamma$, raises the threshold by about $\pi^2(k_BT/\Gamma)^2/3\approx0.13\%$. The finite half-width $D=1000\Gamma$ lowers it by about $2\Gamma/(\pi D)\approx0.06\%$. The three together account for the 0.15%; the discreteness of the levels adds only about 0.001%.

## (g) Test the mean field against an exact solution

**Replace the band by one level $b$ at $E_F=0$ with real coupling $V$. Compare Hartree-Fock with the exact ground state for $U=3$ eV, $V=0.5$ eV.**

*Solution.* In Hartree-Fock, look for a solution with impurity levels $\mp h$, where $h=Um/2$, and one electron of each spin in its lower orbital. The matrix $\begin{pmatrix}\mp h&V\\V&0\end{pmatrix}$ gives impurity occupations $\frac12\left(1\pm h/\sqrt{h^2+4V^2}\right)$, so

$$
m=\frac{h}{\sqrt{h^2+4V^2}} .
$$

For $m\ne0$, inserting $h=Um/2$ gives $\sqrt{h^2+4V^2}=U/2$, hence $m^2=1-16V^2/U^2$. A moment exists for $U>4V=2$ eV. Here $m=\sqrt{1-4/9}=0.745$.

For the exact problem take two electrons. The singlet with one electron on each site has energy $E_d=-U/2$. The doubly occupied impurity has energy $2E_d+U=0$, and the doubly occupied level $b$ also has energy $0$. The singlet couples to each of these with strength $\sqrt2V$, and so to their normalized sum with strength $2V$. The matrix and its lowest eigenvalue are

$$
\begin{pmatrix}-U/2&2V\\2V&0\end{pmatrix},\qquad
E=-\frac U4-\sqrt{\frac{U^2}{16}+4V^2}=(-0.75-1.25)\ \text{eV}=-2\ \text{eV}.
$$

The triplet has no doubly occupied state to mix with and stays at $-U/2=-1.5$ eV. With one or three electrons, the lowest energy is $-U/4-\sqrt{U^2/16+V^2}$, which is also higher than $E$; with none or four it is zero. The ground state is therefore a single, non-degenerate singlet. Exchanging up and down spins leaves $H$ unchanged, so it can change this state by no more than a phase, while it reverses the sign of $\langle\hat n_\uparrow-\hat n_\downarrow\rangle$. The average moment is zero.

The impurity still carries a fluctuating spin. Let $a$ and $c$ be the amplitudes of the singly and doubly occupied parts. The second row of the matrix gives $2Va=Ec$, so $c=-a/2$, and normalization gives $a^2=0.8$. Since $(\hat n_\uparrow-\hat n_\downarrow)^2$ is 1 in the first part and 0 in the second, its average is 0.8. At $U=0$ the two diagonal elements are equal and the average is 0.5. It rises smoothly with $U$, with no singularity at the Hartree-Fock threshold $4V$.

In this small model the mean field misses the growth of the fluctuating spin below $U=4V$: there $n_\uparrow=n_\downarrow=\tfrac12$, and the average of $(\hat n_\uparrow-\hat n_\downarrow)^2$ in the Hartree-Fock state, $n_\uparrow+n_\downarrow-2n_\uparrow n_\downarrow$, stays at 0.5. Above $4V$ it gives the impurity a moment of fixed direction, which the exact ground state does not have. The symmetry argument holds for any non-degenerate ground state, whatever the number of band levels. It does not apply to a finite system with an odd number of electrons: there the ground state is at least a spin doublet, and each member can carry a nonzero impurity moment. The value $U_c=\pi\Gamma$ is thus a threshold of the Hartree-Fock equations for a wide band at zero temperature, and by itself does not establish a phase transition of the full model.

## Computed values

```
Half-width Gamma = 0.500 eV
Repulsion U = 3.000 eV
Bare level E_d - E_F = -1.500 eV
Threshold pi*Gamma = 1.5708 eV
Threshold pi*Gamma = 2.5167e-19 J
Threshold from diagonalized band = 1.5732 eV
Ratio U/(pi*Gamma) = 1.9099
Level density at E_F, m=0, per spin = 0.6366 1/eV
Occupation n_up = 0.8630
Occupation n_down = 0.1370
Moment m = n_up - n_down = 0.7260 (Bohr magnetons)
Magnetic moment = 6.7327e-24 J/T
Shifted level E_up - E_F = -1.0890 eV
Shifted level E_down - E_F = 1.0890 eV
Energy W(m) - W(0) = -0.1171 eV
Energy W(m) - W(0) = -1.8756e-20 J
Band diagonalization: n_up = 0.8633
Band diagonalization: n_down = 0.1367
Band diagonalization, U = 1 eV: m = 1.3e-05
Number of discrete band levels = 401
Half-width of discrete band = 500.0 eV
Thermal smearing kT in band tests = 0.010 eV
Largest occupation deviation = 2.4e-04
Largest Slater energy deviation = 4.8e-04 eV
U = 1.0 eV: number of HF solutions = 1
U = 1.5 eV: number of HF solutions = 1
U = 1.6 eV: number of HF solutions = 3
U = 3.0 eV: number of HF solutions = 3
U = 1.0 eV: moment m = 0.0000
U = 1.5 eV: moment m = 0.0000
U = 1.6 eV: moment m = 0.1487
U = 2.0 eV: moment m = 0.5000
U = 3.0 eV: moment m = 0.7260
U = 5.0 eV: moment m = 0.8535
U = 10.0 eV: moment m = 0.9319
Near threshold, U/(pi*Gamma) - 1 = 0.0010
Near threshold: m from equation = 0.03485
Near threshold: m from square-root law = 0.03487
Two-site model: coupling V = 0.500 eV
Two-site model: HF moment = 0.7454
Two-site model: exact |average moment| = 0.0000
Two-site model: exact mean square = 0.8000
Two-site model: singlet energy = -2.0000 eV
Two-site model: triplet energy = -1.5000 eV
```
